# Why device errors can stop a Hopfield crossbar from settling: verification in Python

```python
"""Settling of a Hopfield crossbar with unequal reciprocal couplings.

Result under test: two neurons s1, s2 = +-1, updated one at a time by
s_i <- sign(u_i), u_i = w_ij*s_j + h_i, fail to settle exactly when
w12*w21 < 0, |h1| < |w12| and |h2| < |w21|. They then cycle through all
four states. w_ij is the coupling from neuron j into neuron i, made from
two cells: w_ij = Gplus_ij - Gminus_ij. h_i is a bias.
Conductances are in microsiemens unless a name says otherwise.
"""
import itertools
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.stats import norm

rng = np.random.default_rng(12)


def all_states(n):
    return np.array(list(itertools.product([-1, 1], repeat=n)))


def flip_graph(w, h):
    """Adjacency matrix of all single-neuron flips the update rule allows."""
    states = all_states(len(h))
    index = {tuple(s): i for i, s in enumerate(states)}
    graph = np.zeros((len(states), len(states)), dtype=int)
    for a, s in enumerate(states):
        u = w @ s + h
        for i in range(len(h)):
            if u[i] * s[i] < 0:
                t = s.copy()
                t[i] *= -1
                graph[a, index[tuple(t)]] = 1
    return graph


def has_cycle(graph):
    """A finite graph is free of cycles when it has no very long path."""
    power = graph.copy()
    length = 1
    while length < len(graph):
        power = ((power @ power) > 0).astype(int)
        length *= 2
    return bool(power.any())


def energy(w, h, s):
    sym = (w + w.T) / 2
    return -0.5 * s @ sym @ s - h @ s


# Two neurons: compare the complete flip graph with the stated condition.
n_cycling = 0
for _ in range(3000):
    w12, w21, h1, h2 = rng.normal(size=4) * np.array([1, 1, 0.7, 0.7])
    w = np.array([[0, w12], [w21, 0]])
    graph = flip_graph(w, np.array([h1, h2]))
    predicted = w12 * w21 < 0 and abs(h1) < abs(w12) and abs(h2) < abs(w21)
    no_fixed_point = bool(np.all(graph.sum(axis=1) > 0))
    assert has_cycle(graph) == predicted
    assert no_fixed_point == predicted
    if predicted:
        assert np.all(graph.sum(axis=1) == 1)
        n_cycling += 1
assert 100 < n_cycling < 2900

# Four neurons: symmetric weights settle; test the flip-energy identity
# and the sufficient condition for settling with unsymmetric weights.
n_safe = n_unsafe_cycling = 0
for _ in range(500):
    raw = rng.normal(size=(4, 4))
    symmetric = (raw + raw.T) / 2
    np.fill_diagonal(symmetric, 0)
    h = 0.3 * rng.normal(size=4)
    assert not has_cycle(flip_graph(symmetric, h))
    w = symmetric + rng.uniform(0, 1.5) ** 2 * rng.normal(size=(4, 4))
    np.fill_diagonal(w, 0)
    anti = (w - w.T) / 2
    safe = True
    for s in all_states(4):
        u, a = w @ s + h, anti @ s
        for i in range(4):
            if u[i] * s[i] < 0:
                t = s.copy()
                t[i] *= -1
                change = energy(w, h, t) - energy(w, h, s)
                formula = -2 * abs(u[i]) + (t[i] - s[i]) * a[i]
                assert abs(change - formula) < 1e-10
                safe = safe and abs(a[i]) < abs(u[i])
    cyclic = has_cycle(flip_graph(w, h))
    if safe:
        assert not cyclic
        n_safe += 1
    elif cyclic:
        n_unsafe_cycling += 1
assert n_safe > 10 and n_unsafe_cycling > 10

# Three neurons: equal reciprocal signs, unequal sizes, no fixed point.
w_three = np.array([[0, 1, -3], [3, 0, 1], [-1, 3, 0]])
assert np.all(w_three * w_three.T >= 0)
graph_three = flip_graph(w_three, np.zeros(3))
assert np.all(graph_three.sum(axis=1) > 0) and has_cycle(graph_three)

# Worked example: rough values for filamentary HfO2 resistive cells.
target_plus, target_minus = 51.0, 49.0
sigma_program = 3.0
g12_plus, g12_minus = 52.5, 48.0
g21_plus, g21_minus = 48.5, 51.5
v_read = 0.2
t_update_ns = 10.0
w12, w21 = g12_plus - g12_minus, g21_plus - g21_minus
w_pair = np.array([[0, w12], [w21, 0]])
zero_bias = np.zeros(2)
target = target_plus - target_minus
cell_errors = np.array([g12_plus - target_plus, g12_minus - target_minus,
                        g21_plus - target_plus, g21_minus - target_minus])
assert np.max(np.abs(cell_errors)) < sigma_program

# Every start and both alternating orders: at most one idle update.
for start in all_states(2):
    for first in (0, 1):
        s = start.copy()
        history, flipped = [], []
        for step in range(13):
            i = (first + step) % 2
            new = int(np.sign(w_pair[i] @ s))
            flipped.append(new != s[i])
            s[i] = new
            history.append(tuple(s))
        assert all(flipped[1:])
        assert len(set(history[1:5])) == 4
        assert history[1:5] == history[5:9] == history[9:13]

print("HfO2 cells, rough or chosen inputs")
print(f"target cells G+, G-: {target_plus:.1f}, {target_minus:.1f} uS")
print(f"target weight: {target:.1f} uS")
print(f"programming error, one sigma per cell: {sigma_program:.1f} uS")
print(f"G12+, G12-: {g12_plus:.1f}, {g12_minus:.1f} uS")
print(f"G21+, G21-: {g21_plus:.1f}, {g21_minus:.1f} uS")
print("cell errors:", ", ".join(f"{x:+.1f}" for x in cell_errors), "uS")
print(f"w12, w21: {w12:+.1f}, {w21:+.1f} uS")
print(f"read voltage: {v_read:.2f} V")
s = np.array([1, 1])
print(f"start (+1,+1), energy {energy(w_pair, zero_bias, s):+.2f} uS")
loop_sum = 0.0
for step in range(4):
    i = (1 + step) % 2
    u = w_pair[i] @ s
    new = int(np.sign(u))
    loop_sum += (new - s[i]) * u
    s[i] = new
    e_now = energy(w_pair, zero_bias, s)
    print(f"update neuron {i + 1}: current {v_read * u:+.2f} uA -> "
          f"({s[0]:+d},{s[1]:+d}), energy {e_now:+.2f} uS")
assert tuple(s) == (1, 1)
assert abs(loop_sum - 4 * (w12 - w21)) < 1e-10
print(f"loop sum of (change of s)*u: {loop_sum:.1f} uS")
print(f"update time: {t_update_ns:.0f} ns")
print(f"cycle time: {4 * t_update_ns:.0f} ns")


def opposite_probability(mean12, mean21, sigma_cell):
    z1, z2 = np.array([mean12, mean21]) / (np.sqrt(2) * sigma_cell)
    return norm.cdf(z1) * norm.cdf(-z2) + norm.cdf(-z1) * norm.cdf(z2)


def sampled_cycling(cells, sigma_cell, samples=200000):
    """Sample four cells, run the updates, count pairs that keep flipping."""
    g = np.array(cells) + sigma_cell * rng.normal(size=(samples, 4))
    weights = [g[:, 0] - g[:, 1], g[:, 2] - g[:, 3]]
    s = np.ones((2, samples))
    moving = np.ones(samples, dtype=bool)
    for step in range(8):
        i = step % 2
        new = np.sign(weights[i] * s[1 - i])
        if step >= 4:
            moving &= new != s[i]
        s[i] = new
    return moving.mean()


print("probability of opposite reciprocal signs")
for weight in (2.0, 5.0, 10.0, 20.0):
    p = opposite_probability(weight, weight, sigma_program)
    print(f"  target {weight:.0f} uS: {p:.3g}")
for weight in (2.0, 5.0):
    cells = [50 + weight / 2, 50 - weight / 2] * 2
    sampled = sampled_cycling(cells, sigma_program)
    p = opposite_probability(weight, weight, sigma_program)
    assert abs(sampled - p) < 0.006  # over five sampling errors
    print(f"  sampled cycling, target {weight:.0f} uS: {sampled:.3f}")

# Neglected effects, sized for neuron 2, which has the smaller coupling.
temperature, hot_temperature = 300.0, 358.0
bandwidth = 1 / (2 * t_update_ns * 1e-9)
g_sum_siemens = (g21_plus + g21_minus) * 1e-6
thermal_na = np.sqrt(4 * k_B * temperature * g_sum_siemens * bandwidth) * 1e9
shot_na = np.sqrt(2 * q_e * g_sum_siemens * v_read * bandwidth) * 1e9
read_noise_cell = 0.5
read_noise_pair = np.sqrt(2) * read_noise_cell
wrong_sign = norm.cdf(-abs(w21) / read_noise_pair)
offset_ua = 0.1
wire_ohm = 200.0
wire_shift = g21_minus - g21_minus / (1 + g21_minus * 1e-6 * wire_ohm)
v0_common, v0_low = 0.50, 0.45


def sinh_factor(v0):
    return np.sinh(v_read / v0) / (v_read / v0)


curve_shift = g21_plus * (sinh_factor(v0_low) / sinh_factor(v0_common) - 1)
activation_mismatch_mev = 5.0
exponent = (activation_mismatch_mev * 1e-3 * q_e / k_B
            * (1 / temperature - 1 / hot_temperature))
heat_shift = g21_plus * (np.exp(exponent) - 1)
remaining = w21 + wire_shift + curve_shift + heat_shift
relaxation_cell = 2.0
survival = opposite_probability(w12, w21, relaxation_cell)
sampled_survival = sampled_cycling(
    [g12_plus, g12_minus, g21_plus, g21_minus], relaxation_cell)
assert abs(sampled_survival - survival) < 0.006
for b1, b2 in itertools.product([-offset_ua, offset_ua], repeat=2):
    biased = flip_graph(w_pair, np.array([b1, b2]) / v_read)
    assert np.all(biased.sum(axis=1) == 1)

print("neglected effects at neuron 2, rough inputs")
print(f"signal current: {abs(w21) * v_read:.2f} uA")
print(f"temperature: {temperature:.0f} K")
print(f"noise bandwidth: {bandwidth / 1e6:.0f} MHz")
print(f"thermal noise, shot noise: {thermal_na:.1f}, {shot_na:.1f} nA rms")
print(f"slow read noise per cell: {read_noise_cell:.1f} uS rms")
print(f"slow read noise per pair: {read_noise_pair:.2f} uS rms")
print(f"chance that read noise reverses w21: {wrong_sign:.2g}")
print(f"comparator offset: {offset_ua:.2f} uA")
print(f"wire resistance in one cell only: {wire_ohm:.0f} ohm")
print(f"  worst shift of w21: {wire_shift:+.2f} uS")
print(f"sinh voltage scales: {v0_common:.2f}, {v0_low:.2f} V")
print(f"  worst shift of w21: {curve_shift:+.2f} uS")
print(f"activation mismatch: {activation_mismatch_mev:.0f} meV")
print(f"  shift of w21 at {hot_temperature:.0f} K: {heat_shift:+.2f} uS")
print(f"w21 after adding these three shifts: {remaining:+.2f} uS")
print(f"  its read current: {remaining * v_read:+.3f} uA")
print(f"relaxation per cell: {relaxation_cell:.1f} uS rms")
print(f"  opposite signs survive: {survival:.3f}")
print(f"  sampled cycling after relaxation: {sampled_survival:.3f}")
film_nm, v_switch = 5.0, 0.8
read_field = v_read / (film_nm * 1e-7) / 1e6
switch_field = v_switch / (film_nm * 1e-7) / 1e6
print(f"oxide thickness: {film_nm:.0f} nm; switching: {v_switch:.1f} V")
print(f"mean read, switching field: {read_field:.1f}, {switch_field:.1f} MV/cm")
print("OK")
```

It prints:

```
HfO2 cells, rough or chosen inputs
target cells G+, G-: 51.0, 49.0 uS
target weight: 2.0 uS
programming error, one sigma per cell: 3.0 uS
G12+, G12-: 52.5, 48.0 uS
G21+, G21-: 48.5, 51.5 uS
cell errors: +1.5, -1.0, -2.5, +2.5 uS
w12, w21: +4.5, -3.0 uS
read voltage: 0.20 V
start (+1,+1), energy -0.75 uS
update neuron 2: current -0.60 uA -> (+1,-1), energy +0.75 uS
update neuron 1: current -0.90 uA -> (-1,-1), energy -0.75 uS
update neuron 2: current +0.60 uA -> (-1,+1), energy +0.75 uS
update neuron 1: current +0.90 uA -> (+1,+1), energy -0.75 uS
loop sum of (change of s)*u: 30.0 uS
update time: 10 ns
cycle time: 40 ns
probability of opposite reciprocal signs
  target 2 uS: 0.434
  target 5 uS: 0.21
  target 10 uS: 0.0183
  target 20 uS: 2.43e-06
  sampled cycling, target 2 uS: 0.434
  sampled cycling, target 5 uS: 0.212
neglected effects at neuron 2, rough inputs
signal current: 0.60 uA
temperature: 300 K
noise bandwidth: 50 MHz
thermal noise, shot noise: 9.1, 17.9 nA rms
slow read noise per cell: 0.5 uS rms
slow read noise per pair: 0.71 uS rms
chance that read noise reverses w21: 1.1e-05
comparator offset: 0.10 uA
wire resistance in one cell only: 200 ohm
  worst shift of w21: +0.53 uS
sinh voltage scales: 0.50, 0.45 V
  worst shift of w21: +0.30 uS
activation mismatch: 5 meV
  shift of w21 at 358 K: +1.54 uS
w21 after adding these three shifts: -0.63 uS
  its read current: -0.126 uA
relaxation per cell: 2.0 uS rms
  opposite signs survive: 0.816
  sampled cycling after relaxation: 0.815
oxide thickness: 5 nm; switching: 0.8 V
mean read, switching field: 0.4, 1.6 MV/cm
OK
```
